# Rice's Formula for Narrow Gaps Between Rough Interconnect Lines, part 2

Two copper lines with rough edges run side by side in a dielectric, with a voltage $V$ between them and a gap $s(x)$ at position $x$. The field is estimated locally as $V/s$, and a field $E_c$ is regarded as dangerous, so the dangerous gap is $u=V/E_c$. An excursion is a connected stretch with $s<u$; it starts where the gap passes from above $u$ to below.

The gap is a stationary Gaussian process with mean $s_0$, variance $\sigma^2$ and covariance $C_s(h)=\sigma^2r(h)$ at separation $h$. For independent edges, each of rms roughness $\sigma_e$ and with the same covariance, $\sigma^2=2\sigma_e^2$. The depth of the threshold is $d=s_0-u$, and $z=d/\sigma$. For a smooth gap,

$$
r(h)=1-\frac{\mu^2h^2}{2\sigma^2}+o(h^2),\qquad 0<\mu<\infty, \tag{1}
$$

where $\mu$ is the rms slope. The gap and its slope at the same point are independent. The expected number of excursion starts per unit length is given by Rice's formula:

$$
\boxed{\nu=\frac{\mu}{2\pi\sigma}
\exp\left[-\frac{(s_0-u)^2}{2\sigma^2}\right].} \tag{4}
$$

On a grid of step $h$ the rate is $p(h)/h$, where $p(h)=P[s(0)>u>s(h)]$ and

$$
p(h)=\frac1{2\pi}\int_0^{\Theta(h)}
\exp\left(-\frac{z^2}{1+\cos\theta}\right)d\theta,
\qquad \Theta(h)=\arccos r(h). \tag{3}
$$

For the correlation $r(h)=e^{-h/\xi}$, (1) fails, and the rate grows without limit as the step shrinks:

$$
\frac{p(h)}h\approx\frac1{2\pi}\sqrt{\frac2{\xi h}}\;e^{-z^2/2}. \tag{5}
$$

With $Q(z)$ the probability that a standard Gaussian variable exceeds $z$, each point is below $u$ with probability $Q(z)$, and the mean excursion length is

$$
\ell=\frac{Q(z)}\nu. \tag{6}
$$

The simplest example is a single wave, $s=s_0+R\cos(kx-\alpha)$, with random amplitude $R$ and phase $\alpha$, for which $P(R>d)=e^{-z^2/2}$ when $d>0$.

What follows turns the expected count on a line of length $L$ into a probability, and applies the results to copper lines.

### From a count to a probability

A line is dangerous somewhere if it begins below $u$ or if at least one excursion starts on it. The probability of at least one start cannot exceed the expected number of starts. Therefore

$$
P(\text{any excursion})\le Q(z)+\nu L. \tag{7}
$$

This bound needs no independence between different parts of the line.

An estimate of the probability itself needs more. Divide the line into $m$ blocks. If the blocks are nearly independent, and a block rarely contains more than one excursion, each is hit with probability close to $\nu L/m$. Then

$$
P(\text{any excursion})\approx
1-\left(1-\frac{\nu L}{m}\right)^m\approx1-e^{-\nu L}. \tag{8}
$$

The single wave shows how this can fail. If $R>d$, every period contains an excursion; otherwise none does. On a line at least one period long the probability of any excursion is therefore $e^{-z^2/2}$, whatever the length, while $\nu L$ grows in proportion to $L$. Rice's formula remains correct for the expected count, but (8) is wrong because the wave never loses its correlation.

A simulation shows how (8) behaves when the correlation does decay. Two independent edges, each with rms roughness 1 nm and correlation $e^{-h^2/\lambda^2}$ with $\lambda=40$ nm, were generated by Fourier synthesis from random numbers on a periodic grid with a step of 4 nm. The total length was 67.1 mm. The threshold was set at $z=3$, where excursions are frequent enough to count.

There were 4059 starts, or 60.48 per mm, against 62.51 per mm from Rice's formula, a difference of about 3% of the latter. If the counts scatter like independent events, their relative standard error is $1/\sqrt{4059}$, or 1.6%. The finite step accounts for a further deficit of about 0.9%, as derived below. The remaining difference is about one and a half standard errors.

The mean excursion length was 21.66 nm in the simulation and 21.59 nm from (6). When the lines were cut into windows of 16384 nm, a fraction 0.638 of the windows contained a point below $u$, and (8) gives 0.641. This supports the independent-event estimate at $z=3$ for this correlation; it does not prove it at other depths.

### Copper lines at 8 V

Take copper lines in a porous SiCOH dielectric under a voltage-ramp test. The chosen round parameters are a mean gap of 20 nm, an rms roughness of 1 nm on each edge, independent edges with the Gaussian correlation above, $\lambda=40$ nm, 8 V at the moment considered, and a danger field of 6 MV/cm. The facing length is 10 mm.

Since 1 MV/cm is 0.1 V/nm, the dangerous gap is

$$
u=\frac{8\ \mathrm V}{0.6\ \mathrm{V/nm}}=13.33\ \mathrm{nm}.
$$

The mean field is 4 MV/cm. The standard deviation of the gap is $\sigma=\sqrt2\times1$ nm $=1.414$ nm, and

$$
z=\frac{20-13.33}{1.414}=4.714 .
$$

For small $h$, $r=1-h^2/\lambda^2+\dots$. Comparison with (1) gives

$$
\mu=\frac{\sqrt2\,\sigma}{\lambda}
=\frac{1.414\times1.414}{40}=0.0500 .
$$

The factor before the exponential is $\mu/(2\pi\sigma)=0.005627$ per nm, and $e^{-z^2/2}=1.4945\times10^{-5}$. Their product is

$$
\nu=8.41\times10^{-8}\ \mathrm{nm}^{-1}=0.0841\ \mathrm{mm}^{-1}.
$$

On 10 mm the expected number of excursions is 0.84. Estimate (8) gives a probability of 0.57 that the line contains any excursion, and the bound (7) is 0.84. The fraction of the line below $u$ is $1.21\times10^{-6}$, and the mean excursion length is 14.4 nm.

The rate is very sensitive to the gap. At fixed $u$, $\sigma$ and $\mu$, differentiation of $\ln\nu$ gives

$$
\frac{\partial\ln\nu}{\partial s_0}=-\frac{z}{\sigma}
=-3.33\ \mathrm{nm}^{-1}.
$$

A mean gap smaller by 0.1 nm raises the rate by a factor of about $e^{0.333}\approx1.4$. If $\sigma$ is changed at fixed $\lambda$, the ratio $\mu/\sigma$ stays fixed and $\partial\ln\nu/\partial\ln\sigma=z^2$, about 22. One per cent more roughness then gives about a quarter more excursions. By contrast, $\nu$ is merely proportional to $1/\lambda$ at fixed $\sigma$ and $z$.

### What a measuring step does

For small $\theta$, $1/(1+\cos\theta)=\frac12+\theta^2/8+\dots$. The integrand of (3) is then $e^{-z^2/2}(1-z^2\theta^2/8+\dots)$, and its average from $0$ to $\Theta$ is $e^{-z^2/2}(1-z^2\Theta^2/24+\dots)$.

The angle also needs its next term. Let $a=h^2/\lambda^2$, so that $1-\cos\Theta=1-e^{-a}$. Put $\Theta^2=2a(1+ca)$ into $\Theta^2/2-\Theta^4/24=a-a^2/2$. The terms in $a^2$ give $c-1/6=-1/2$, so $c=-1/3$ and $\Theta=\sqrt{2a}\,(1-a/6+\dots)$. Together,

$$
\frac{p(h)}h=\nu\left[1-\frac{z^2+2}{12}\frac{h^2}{\lambda^2}+\dots\right].
$$

At $z=3$ and $h=4$ nm the deficit is $(11/12)/100$, the 0.9% used above. For the copper example, direct numerical integration of the two-point normal density gives a deficit of 0.50% at a step of 2 nm and 0.13% at 1 nm, each relative to $\nu$. The fourfold fall is the one expected from $h^2$.

With the correlation $e^{-h/\xi}$ and $\xi=40$ nm, at the same $\sigma$ and $z$, the same integration gives 0.506, 1.050 and 2.121 starts per mm at steps of 1, 0.25 and 0.0625 nm. Each fourfold refinement roughly doubles the rate, in agreement with (5). An rms roughness and a correlation length are therefore insufficient input unless the shape of the correlation at short distance is known.

### Is the local field good enough?

The rule $V/s$ treats the electrodes as locally parallel. To size its error, a representative shape of a constriction is needed. Suppose the gap at $x=0$ is $u$ and its slope there is zero. For Gaussian variables the conditional mean is linear in the known values. Since $s(0)$ and $s'(0)$ are independent, and the known slope is zero, the mean profile is

$$
s_0+\frac{C_s(x)}{\sigma^2}(u-s_0)=s_0-d\,r(x).
$$

By symmetry each edge supplies half of the displacement. Put the midline at $y=0$ and the electrodes at $y=\pm b(x)$, with $b=(s_0-d\,r)/2$ and potentials $\pm V/2$. A solution of Laplace's equation that is odd in $y$ has the expansion

$$
\Phi=f(x)y-\frac{f''(x)}6y^3+\dots
$$

At the tip, $b'=0$. To leading order $f=V/(2b)$, hence $f''=-Vb''/(2b^2)$ there. The condition $\Phi=V/2$ at $y=b$ gives

$$
f=\frac V{2b}+\frac{f''b^2}6
=\frac V{2b}\left(1-\frac{bb''}6\right).
$$

The magnitude of the field at the tip is

$$
\frac{\partial\Phi}{\partial y}\bigg|_{y=b}
=f-\frac{f''b^2}2
=\frac V{2b}\left(1-\frac{bb''}6+\frac{bb''}2\right)
=\frac V{2b}\left(1+\frac{bb''}3\right).
$$

For flat electrodes $b''=0$ and the local rule returns. Here $b=u/2=6.67$ nm and $b''=d/\lambda^2=0.00417$ per nm, so the field is raised by a factor 1.0093. A numerical solution, in which 25 harmonic functions were fitted to the electrode potential by least squares, gives 1.0091.

For this mean shape the correction is below 1%, yet it raises the gap at which the tip reaches $E_c$ by nearly the same fraction, and $\nu$ by a factor of about 1.5.

Individual constrictions differ from the mean shape, and most of them also bend. If the midline of the gap has curvature $c$, the field rises by a fraction of about $u|c|/2$ on the electrode that bulges into the gap, and falls by about as much on the other. For independent edges the rms value of $c$ is $\sqrt6\,\sigma_e/\lambda^2=0.0015$ per nm, which makes this fraction about 1%, as large as the first correction. Averaging the rate over the Gaussian distribution of $c$, with both corrections included, raises the factor from 1.5 to a little over 2. The local rule thus typically underestimates the largest field at a constriction by about 2%, and the rate by a factor between 2 and 2.5; solving Laplace's equation for randomly sampled constrictions gives 2.3 to 2.4, with a sampling error of about 0.1.

### Four changes to the model

Each change below is made alone, with the other parameters held fixed.

**The mean gap varies between structures.** Let it have a Gaussian spread $\tau=0.5$ nm about 20 nm. Apart from constant factors, (4) is the Gaussian density of the gap at $u$. Averaging over the mean replaces its variance $\sigma^2$ by $\sigma^2+\tau^2$, so

$$
\frac{\bar\nu}\nu=\frac\sigma{\sqrt{\sigma^2+\tau^2}}
\exp\left[\frac{d^2}2\left(\frac1{\sigma^2}-\frac1{\sigma^2+\tau^2}\right)\right]=3.24 .
$$

The extra excursions are concentrated in the structures with small mean gaps. Since $1-e^{-n}$ is concave in $n$, inserting the averaged count in (8) overestimates the averaged probability. For the 10 mm line it gives 0.93, whereas averaging (8) itself over the mean gap gives 0.56, hardly different from the 0.57 without spread.

**The gap is slightly skewed.** Let $g$ be a standard Gaussian process with the same correlation $r$, and put

$$
s=s_0-\sigma\frac{g+a(g^2-1)}{\sqrt{1+2a^2}},\qquad a=0.02 .
$$

The terms $g$ and $g^2-1$ are uncorrelated, with variances 1 and 2, so the root keeps the variance of $s$ at $\sigma^2$. The skewness is $-0.12$, a slightly longer tail towards narrow gaps. The threshold is reached when $g+a(g^2-1)=z\sqrt{1+2a^2}$, whose relevant root is $g=4.356$. The two roots add up to $-1/a=-50$, so the other lies far out in the opposite tail and is negligible. Rice's formula for $g$ gives a rate larger by $e^{(4.714^2-4.356^2)/2}$, a factor 5.1.

**Electrons are trapped in the dielectric.** Suppose a uniform sheet of $N=10^{12}$ electrons per cm$^2$ lies in the middle of the gap, with relative permittivity $\kappa=2.7$. Gauss's law makes the fields on its two sides differ by $qN/(\kappa\varepsilon_0)$, while the fixed voltage keeps their average at $V/s$. On the anode side the field is therefore higher by

$$
\Delta E=\frac{qN}{2\kappa\varepsilon_0}=0.335\ \mathrm{MV/cm}.
$$

The dangerous gap becomes $V/(E_c-\Delta E)=14.12$ nm, and the rate rises by a factor of about 12. This factor belongs to a uniform sheet. At this density the electrons are about 10 nm apart, which is more than their 7 nm distance from the anode, so with random positions the extra field at a given spot scatters by about half of $\Delta E$. Because the rate rises steeply with the field, this scatter raises it further: if it is treated as a Gaussian variation of the field along the line, with its slope added to that of the gap, the factor becomes about 30 instead of 12. The field of so few electrons is not Gaussian, however: it has a longer tail towards high fields (skewness about 0.75), and sampling randomly placed point electrons gives a factor of roughly 50.

**The danger field is 5% lower.** This may stand for a weaker dielectric or a hotter test. The dangerous gap becomes 14.04 nm and the rate rises by a factor of about 9.

These factors should not be multiplied without a new calculation, because each change alters the depth on which the next one acts.

### Beside a real interconnect

Gaps of about 20 nm, edge roughness of about 1 nm and correlation lengths of some tens of nanometres are rough but plausible values for dense copper lines. The 8 V belongs to a destructive test and is far above the roughly 1 V of logic in use. A fixed danger field is the assumption that real dielectrics break most plainly: their breakdown also depends on time under stress, on random defects and on interfaces. The trapped-charge and weaker-dielectric cases show that even modest departures of this kind can move the rate by a factor of about ten or more (9 for the weaker dielectric, 12 or more for the trapped charge); the time dependence itself is not sized here. The model also takes the gap as uniform over the height of the lines and leaves out the field at their corners. The Gaussian correlation is a further idealization, since measured edges are often described by less smooth correlations. With $r=e^{-(h/\lambda)^{3/2}}$ and the other parameters unchanged, the rate is 0.21 per mm at a step of 1 nm and 0.42 per mm at 0.0625 nm, and it keeps growing as the step is refined.

The calculated 0.084 excursions per mm is therefore a property of the stated model. A prediction for a real line would need the measured lower tail of its gap distribution, its roughness, and the shape of its correlation at short distance. If that shape gives no finite slope, it would also need a physical reason for choosing the smallest length that counts.
